# Random partial coverage of interface dipoles: averaged sites or explicit layers: test program

```python
# RESULT UNDER TEST
# Normal dipoles sit at random (probability theta) on a square lattice, spacing a.
# Reduced dipoles v = p/p0 obey  v_i + x sum_j K_ij v_j = 1  on occupied sites,
# K = (a/r)^3, x = alpha/(eps a^3), eps = host permittivity.
# The mean-field value u = 1/(1 + x theta S), S = sum K, is a lower bound to the
# mean of v; the excess comes from fluctuations of the local depolarising sum.
# Step = 4 pi n p/eps in atomic units, n = theta/a^2.
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # V nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]
SIZE = 48


def direct_pair(rho2, length=0.0):
    """Interaction of two parallel upright dipoles; zero at infinite distance."""
    r = np.sqrt(rho2)
    s = np.sqrt(rho2 + length**2)
    return 2 / (r * s * (r + s))


def periodic_kernel(size, pair, skip_origin=True, shells=12):
    """Sum a pair term with 1/r^3 tail over periodic images of a square cell."""
    line = np.rint(np.fft.fftfreq(size, 1 / size))
    gx, gy = np.meshgrid(line, line, indexing="ij")
    total = np.zeros((size, size))
    for m, n in itertools.product(range(-shells, shells + 1), repeat=2):
        rho2 = (gx + m * size)**2 + (gy + n * size)**2
        if skip_origin:
            rho2[rho2 == 0] = np.inf
        total += pair(rho2)
    return total + 4 * np.sqrt(2) / ((shells + 0.5) * size**3)


def convolve(field, kernel_ft):
    return np.fft.ifft2(np.fft.fft2(field) * kernel_ft).real


def solve_layer(occ, kernel_ft, x, tol=1e-10):
    """Conjugate gradients on the occupied sites."""
    v = np.zeros_like(occ)
    res = occ.copy()
    direction = res.copy()
    norm2 = start = np.sum(res**2)
    count = 0
    while norm2 > tol**2 * start and count < 500:
        image = direction + x * occ * convolve(direction, kernel_ft)
        step = norm2 / np.sum(direction * image)
        v += step * direction
        res -= step * image
        new = np.sum(res**2)
        direction = res + new / norm2 * direction
        norm2 = new
        count += 1
    assert norm2 <= tol**2 * start
    return v, count


def random_average(theta, kernel, x, layers=60, seed=7):
    """Mean reduced dipole from random layers, with a variational reference."""
    rng = np.random.default_rng(seed)
    kft = np.fft.fft2(kernel).real
    mean_sum = theta * kft[0, 0] + (1 - theta) * kernel[0, 0]
    u = 1 / (1 + x * mean_sum)
    root = np.sqrt((1 + x * kft.max()) / (1 + x * kft.min()))
    limit = np.log(2 * root / 1e-10) / np.log((root + 1) / (root - 1))
    excess, plain, spread, counts = [], [], [], []
    for _ in range(layers):
        occ = (rng.random(kernel.shape) < theta).astype(float)
        v, count = solve_layer(occ, kft, x)
        number = occ.sum()
        quad = np.sum(occ * convolve(occ, kft))
        trial = 2 * u * number - u**2 * (number + x * quad)
        excess.append((v.sum() - trial) / (theta * occ.size))
        plain.append(v.sum() / (theta * occ.size))
        spread.append(np.std(v[occ > 0]))
        counts.append(count)
    assert min(excess) > 0                    # bound holds layer by layer
    assert max(counts) <= np.ceil(limit) + 1  # spectral limit on iterations
    mean = u + np.mean(excess)
    plain_error = np.std(plain, ddof=1) / np.sqrt(layers)
    assert abs(np.mean(plain) - mean) < 5 * plain_error
    return {"mean": mean, "error": np.std(excess, ddof=1) / np.sqrt(layers),
            "plain": np.mean(plain), "spread": np.mean(spread),
            "count": max(counts)}


def coherent_potential(theta, kernel_ft, x):
    """Effective polarisability on every site, found by iteration."""
    xe = theta * x
    for _ in range(500):
        green = np.mean(1 / (1 / xe + kernel_ft))
        reaction = 1 / xe - 1 / green
        t = theta * x / (1 - x * reaction)
        new = t / (1 + t * reaction)
        done = abs(new - xe) < 1e-14
        xe = new
        if done:
            break
    assert done
    return xe / (theta * x) / (1 + xe * kernel_ft[0, 0])


# ---- electrostatics from point charges
def charge_energy(r, length):
    energy = 0.0
    for s1, s2 in itertools.product((1, -1), repeat=2):
        height = (s1 - s2) * length / 2
        energy += s1 * s2 / length**2 / np.hypot(r, height)
    return energy


assert abs(charge_energy(1.3, 0.57) - direct_pair(1.3**2, 0.57)) < 1e-12
assert abs(charge_energy(1.3, 1e-3) - 1.3**-3) < 1e-5
grid = np.arange(-200, 201)
rho2_disc = (grid[:, None]**2 + grid[None, :]**2).astype(float)
rho2_disc = rho2_disc[rho2_disc <= 200**2]
height = 3.0
one_side = np.sum(height / (rho2_disc + height**2)**1.5)
one_side += 2 * np.pi * height / np.hypot(200, height)
assert abs(2 * one_side - 4 * np.pi) < 2e-3   # step of a dipole sheet


# ---- lattice sums: direct sums against zeta functions
def zeta_sum(s):
    beta = mp.mpf(4)**(-s) * (mp.zeta(s, 0.25) - mp.zeta(s, 0.75))
    return float(4 * mp.zeta(s) * beta)


kernel = periodic_kernel(SIZE, direct_pair)
kft = np.fft.fft2(kernel).real
S = kft[0, 0]
S_check = kft[SIZE // 2, SIZE // 2]
# bare distances, without the periodic images held in the kernel
S6 = np.sum(rho2_disc[rho2_disc > 0]**-3.0)
assert abs(S - zeta_sum(1.5)) < 1e-5
assert abs(S_check + (1 - 2**-0.5) * zeta_sum(1.5)) < 1e-5
assert abs(S6 - zeta_sum(3)) < 1e-5
assert abs(kft.min() - S_check) < 1e-9 and abs(kft.max() - S) < 1e-9

# ---- second-order law by enumeration of all layers on a 3 x 3 torus
small = periodic_kernel(3, direct_pair)
small[0, 0] = 0
sites = list(itertools.product(range(3), repeat=2))
matrix = np.array([[small[(i[0] - j[0]) % 3, (i[1] - j[1]) % 3]
                    for j in sites] for i in sites])


def enumerated_mean(theta, x):
    total = 0.0
    for pattern in itertools.product((0, 1), repeat=9):
        on = np.flatnonzero(pattern)
        if len(on):
            a_mat = np.eye(len(on)) + x * matrix[np.ix_(on, on)]
            weight = theta**len(on) * (1 - theta)**(9 - len(on))
            total += weight * np.linalg.solve(a_mat, np.ones(len(on))).sum()
    return total / (9 * theta)


h, th = 1e-3, 0.3
plus, zero, minus = (enumerated_mean(th, q) for q in (h, 0.0, -h))
row, row6 = matrix[0].sum(), np.sum(matrix[0]**2)
second = (plus + minus - 2 * zero) / (2 * h**2)
assert abs((plus - minus) / (2 * h) + th * row) < 1e-3
assert abs(second / (th**2 * row**2 + th * (1 - th) * row6) - 1) < 1e-3

# ---- iterative solver against a dense solve
k12 = periodic_kernel(12, direct_pair)
occ12 = (np.random.default_rng(3).random((12, 12)) < 0.5).astype(float)
on12 = np.argwhere(occ12 > 0)
diff = (on12[:, None, :] - on12[None, :, :]) % 12
dense = np.eye(len(on12)) + 0.1 * k12[diff[..., 0], diff[..., 1]]
v12, _ = solve_layer(occ12, np.fft.fft2(k12).real, 0.1)
assert np.allclose(v12[occ12 > 0], np.linalg.solve(dense, np.ones(len(on12))),
                   atol=1e-8)

# ---- worked example
a, p0, alpha, eps = 0.35, 0.020, 0.010, 3.0    # nm, e nm, nm^3, 1
x = alpha / (eps * a**3)
full_step = 4 * np.pi * COULOMB * p0 / (eps * a**2)
print(f"lattice spacing {a:.2f} nm; bare dipole {p0:.3f} e nm")
print(f"polarisability {alpha:.3f} nm^3; host permittivity {eps:.1f}")
print(f"cell {SIZE} x {SIZE} sites, 60 random layers per coverage")
print(f"reduced coupling x = {x:.5f}")
print(f"lattice sum S = {S:.5f}; checkerboard sum = {S_check:.5f}")
print(f"sixth-power sum S6 = {S6:.5f}")
print(f"largest safe coupling = {-1 / S_check:.4f}")
print(f"undepolarised full-coverage step = {full_step:.4f} eV")


def bracket(theta, coupling):
    u = 1 / (1 + coupling * theta * S)
    top = u**2 * coupling**2 * theta * (1 - theta) * S6
    return top / (1 + coupling * S), top / (1 + coupling * S_check)


for theta in (0.1, 0.3, 0.5, 0.7, 0.9):
    out = random_average(theta, kernel, x)
    field = 1 / (1 + x * theta * S)
    gain = out["mean"] - field
    low, high = bracket(theta, x)
    assert low < gain < high
    cpa = coherent_potential(theta, kft, x)
    assert abs(cpa - out["mean"]) < 0.15 * gain + 4 * out["error"]
    unit = full_step * theta
    print(f"coverage {theta:.1f}: mean-field step {unit * field:.5f} eV, "
          f"coupled {unit * out['mean']:.5f} eV")
    print(f"  excess {unit * gain:.6f} eV, standard error "
          f"{unit * out['error']:.6f} eV, CPA excess {unit * (cpa - field):.6f} eV")
    if theta == 0.5:
        half, half_field, half_low, half_high = out, field, low, high

theta = 0.5
unit = full_step * theta
main = unit * half["mean"]
print("half coverage, main case:")
print(f"  mean-field p/p0 = {half_field:.5f}; coupled p/p0 = {half['mean']:.5f}")
print(f"  excess / mean-field step = {100 * (half['mean'] / half_field - 1):.3f} %")
print(f"  bounds on excess = {unit * half_low:.6f} to {unit * half_high:.6f} eV")
print(f"  site-to-site rms spread of p/p0 = {half['spread']:.4f}")
print(f"  largest iteration count = {half['count']}")
print(f"  coupled step = {main:.5f} eV = {main / HARTREE:.6f} hartree")
dep_field = 10 * COULOMB * p0 * (1 - half["mean"]) / alpha
print(f"  mean depolarising field = {dep_field:.2f} MV/cm")

x_strong = 0.30
strong = random_average(theta, kernel, x_strong)
strong_field = 1 / (1 + x_strong * theta * S)
low, high = bracket(theta, x_strong)
assert low < strong["mean"] - strong_field < high
print(f"strong coupling x = {x_strong:.2f}, half coverage:")
print(f"  p/p0 mean-field {strong_field:.4f}, coupled {strong['mean']:.4f}, "
      f"CPA {coherent_potential(theta, kft, x_strong):.4f}")
print(f"  excess / mean-field = {100 * (strong['mean'] / strong_field - 1):.2f} %")

# ---- effects left out of the model, at half coverage
print("neglected effects, half coverage:")
ix, iy = np.indices((SIZE, SIZE))
board = ((ix + iy) % 2 == 0).astype(float)
v_board, _ = solve_layer(board, kft, x)
ordered = v_board.sum() / board.sum()
assert abs(ordered - 1 / (1 + x * (S + S_check) / 2)) < 1e-8
v_full, _ = solve_layer(np.ones((SIZE, SIZE)), kft, x)
print(f"  checkerboard order: step {unit * ordered:.4f} eV")
print(f"  infinite full islands: area-mean step {unit * v_full.mean():.4f} eV")

length = 0.20
k_long = periodic_kernel(SIZE, lambda q: direct_pair(q, length / a))
long_run = random_average(theta, k_long, x)
long_field = 1 / (1 + x * theta * k_long.sum())
print(f"  dipole length {length:.2f} nm: lattice sum {k_long.sum():.4f}")
print(f"    mean-field {unit * long_field:.5f} eV, "
      f"coupled {unit * long_run['mean']:.5f} eV")

for eps_other in (2.1, 4.0):
    x_other = alpha / (eps_other * a**3)
    value = unit * eps / eps_other / (1 + x_other * theta * S)
    print(f"  host permittivity {eps_other:.1f}: mean-field step {value:.4f} eV")

oxide = 0.80
z = 2 * oxide / a
k_mirror = periodic_kernel(
    SIZE, lambda q: -(2 * z**2 - q) / (q + z**2)**2.5, skip_origin=False)
assert abs(k_mirror.sum()) < 1e-4              # uniform sheet has no outer field
mirror = random_average(theta, kernel + k_mirror, x)
shift = mirror["plain"] - half["plain"]        # same random layers
assert 0 < shift < half_field**2 * x * (1 - theta) * 2 / z**3
print(f"  mirror {oxide:.2f} nm away: step change {unit * shift:.6f} eV")

applied = 5.0                                  # MV/cm
fraction = alpha * applied / 10 / (COULOMB * p0)
print(f"  applied field at the dipoles {applied:.1f} MV/cm: step change "
      f"{main * fraction:.4f} eV ({100 * fraction:.1f} %)")

temperature = 358.0
thermal = const.k * temperature / const.e      # eV
p_grid = np.linspace(-0.2, 0.2, 20001)
weight = np.exp(-COULOMB * p_grid**2 / (2 * alpha * thermal))
rms = np.sqrt(np.sum(p_grid**2 * weight) / np.sum(weight))
assert abs(rms / np.sqrt(alpha * thermal / COULOMB) - 1) < 1e-6
print(f"  classical thermal rms dipole at {temperature:.0f} K: {rms:.4f} e nm")
print("verified")
```

Output:

```
lattice spacing 0.35 nm; bare dipole 0.020 e nm
polarisability 0.010 nm^3; host permittivity 3.0
cell 48 x 48 sites, 60 random layers per coverage
reduced coupling x = 0.07775
lattice sum S = 9.03362; checkerboard sum = -2.64589
sixth-power sum S6 = 4.65891
largest safe coupling = 0.3779
undepolarised full-coverage step = 0.9848 eV
coverage 0.1: mean-field step 0.09201 eV, coupled 0.09221 eV
  excess 0.000199 eV, standard error 0.000006 eV, CPA excess 0.000214 eV
coverage 0.3: mean-field step 0.24402 eV, coupled 0.24511 eV
  excess 0.001093 eV, standard error 0.000013 eV, CPA excess 0.001130 eV
coverage 0.5: mean-field step 0.36442 eV, coupled 0.36610 eV
  excess 0.001687 eV, standard error 0.000012 eV, CPA excess 0.001739 eV
coverage 0.7: mean-field step 0.46214 eV, coupled 0.46372 eV
  excess 0.001583 eV, standard error 0.000011 eV, CPA excess 0.001622 eV
coverage 0.9: mean-field step 0.54304 eV, coupled 0.54376 eV
  excess 0.000717 eV, standard error 0.000006 eV, CPA excess 0.000722 eV
half coverage, main case:
  mean-field p/p0 = 0.74010; coupled p/p0 = 0.74353
  excess / mean-field step = 0.463 %
  bounds on excess = 0.001115 to 0.002390 eV
  site-to-site rms spread of p/p0 = 0.0555
  largest iteration count = 12
  coupled step = 0.36610 eV = 0.013454 hartree
  mean depolarising field = 7.39 MV/cm
strong coupling x = 0.30, half coverage:
  p/p0 mean-field 0.4246, coupled 0.4391, CPA 0.4410
  excess / mean-field = 3.40 %
neglected effects, half coverage:
  checkerboard order: step 0.3944 eV
  infinite full islands: area-mean step 0.2892 eV
  dipole length 0.20 nm: lattice sum 8.0197
    mean-field 0.37537 eV, coupled 0.37658 eV
  host permittivity 2.1: mean-field step 0.4684 eV
  host permittivity 4.0: mean-field step 0.2923 eV
  mirror 0.80 nm away: step change 0.000154 eV
  applied field at the dipoles 5.0 MV/cm: step change 0.0636 eV (17.4 %)
  classical thermal rms dipole at 358 K: 0.0146 e nm
verified
```
